**Guaranteed lower envelope of Birch-Murnaghan enthalpies for six hafnia polymorphs**

The program builds $G(P)=\min_i H_i(P)$, where $H=E+PV$ is the enthalpy per HfO$_2$ unit and each phase is given by its energy $E_0$, volume $V_0$, bulk modulus $B_0$ and pressure derivative $B_0'$ at zero pressure. It marches upward in pressure and uses the fall of volume with pressure to bound enthalpy differences over whole intervals. It asserts the equation of state against symbolic and numerical derivatives, and the enthalpies against direct minimization over volume. The hafnia transitions are compared with common tangents from a convex hull of the energy-volume points, and 40 random phase sets with an exhaustive volume search; two of those sets show a returning phase. Reruns with shifted energies assert the margin of each discarded phase. For the round model parameters the output gives P2$_1$/c, Pbca and Pnma in turn, with transitions at 5.71 and 18.55 GPa. The polar phase Pca2$_1$ is discarded with a margin of 43 meV, and the last lines size neglected effects from rough trial values.

## Numerical check

```python
"""
Result under test: the lower envelope G(P) = min_i H_i(P) of Birch-Murnaghan
enthalpies is found by marching in pressure with guaranteed first crossings.

E0, V0, B0, Bp : energy, volume, bulk modulus and its pressure derivative at P=0
f = ((V0/V)^(2/3) - 1)/2 : Eulerian strain;  H = E + P V : enthalpy
gap = H_other - H_current, whose pressure slope is V_other - V_current
Internal units: eV, cubic angstrom (A3), eV/A3; all per HfO2 formula unit.
The hafnia parameters are round model values, rough in size.
"""
from collections import namedtuple
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

GPA = const.e * 1e21          # GPa in one eV/A3
DIP_TOLERANCE = 1e-9          # eV, shallower dips of a rival are not resolved
STRAIN_LIMIT = 0.3
Phase = namedtuple("Phase", "name E0 V0 B0 Bp")


def make_phase(name, energy_ev, volume_a3, bulk_gpa, bulk_derivative):
    return Phase(name, energy_ev, volume_a3, bulk_gpa / GPA, bulk_derivative)


def energy(ph, volume):
    f = ((ph.V0 / volume) ** (2 / 3) - 1) / 2
    return ph.E0 + 4.5 * ph.V0 * ph.B0 * f**2 * (1 + (ph.Bp - 4) * f)


def pressure_of_strain(ph, f):
    return 3 * ph.B0 * f * (1 + 2*f)**2.5 * (1 + 1.5 * (ph.Bp - 4) * f)


def bulk_of_strain(ph, f):
    poly = 1 + (3*ph.Bp - 5) * f + 13.5 * (ph.Bp - 4) * f**2
    return ph.B0 * (1 + 2*f)**2.5 * poly


@lru_cache(maxsize=None)
def state(ph, p):
    """Volume and enthalpy at pressure p >= 0 on the stable branch."""
    if ph.Bp <= 5/3 or bulk_of_strain(ph, STRAIN_LIMIT) <= 0:
        raise ValueError("equation of state loses stability in the strain range")
    if p < 0 or p > pressure_of_strain(ph, STRAIN_LIMIT):
        raise ValueError("pressure outside the supported range")
    f = brentq(lambda s: pressure_of_strain(ph, s) - p, 0.0, STRAIN_LIMIT,
               xtol=1e-15, rtol=1e-14)
    volume = ph.V0 * (1 + 2*f)**-1.5
    return volume, energy(ph, volume) + p * volume


def gap(current, other, p):
    return state(other, p)[1] - state(current, p)[1]


def gap_bounds(current, other, a, b):
    """End values of the gap, slope bounds, and a floor of the gap on [a, b]."""
    ga, gb = gap(current, other, a), gap(current, other, b)
    low = state(other, b)[0] - state(current, a)[0]
    high = state(other, a)[0] - state(current, b)[0]
    if low >= 0:
        floor = ga
    elif high <= 0:
        floor = gb
    else:
        floor = (high*ga - low*gb + low*high*(b - a)) / (high - low)
    return ga, gb, low, high, floor


def first_exit(current, other, a, b):
    """Lowest pressure in [a, b] at which 'other' drops below 'current'."""
    ga, gb, low, high, floor = gap_bounds(current, other, a, b)
    if low >= 0 or floor > -DIP_TOLERANCE:
        return None
    if high <= 0:
        if ga <= 0:
            return a
        return brentq(lambda p: gap(current, other, p), a, b, xtol=1e-14)
    if b - a < 1e-9:
        return b if gb < 0 else None
    middle = (a + b) / 2
    found = first_exit(current, other, a, middle)
    return found if found is not None else first_exit(current, other, middle, b)


def envelope(phases, p_low, p_high):
    """List of (phase, start, end) in order of rising pressure."""
    lowest = min(state(ph, p_low)[1] for ph in phases)
    tied = [ph for ph in phases if state(ph, p_low)[1] < lowest + 1e-12]
    current, p, segments = min(tied, key=lambda ph: state(ph, p_low)[0]), p_low, []
    while True:
        exits = [(first_exit(current, ph, p, p_high), ph)
                 for ph in phases if ph != current]
        exits = [(q, ph) for q, ph in exits if q is not None]
        if not exits:
            return segments + [(current, p, p_high)]
        p_next = min(q for q, ph in exits)
        tied = [ph for q, ph in exits if q - p_next < 1e-10]
        segments.append((current, p, p_next))
        current, p = min(tied, key=lambda ph: state(ph, p_next)[0]), p_next


def minimum_gap(current, other, a, b):
    """Smallest gap on [a, b] and its pressure, to the dip tolerance."""
    ga, gb, low, high, floor = gap_bounds(current, other, a, b)
    best = min((ga, a), (gb, b))
    if low >= 0 or high <= 0 or floor > best[0] - DIP_TOLERANCE:
        return best
    middle = (a + b) / 2
    return min(minimum_gap(current, other, a, middle),
               minimum_gap(current, other, middle, b))


def shifted(phases, name, shift):
    return [ph._replace(E0=ph.E0 + shift) if ph.name == name else ph
            for ph in phases]


def names(segments):
    return [segment[0].name for segment in segments]


def check_by_volume_search(phases, segments, p_high):
    """Compare the named phases with an exhaustive minimum over volumes."""
    pressures = np.linspace(0, p_high, 61)
    best = np.full(pressures.size, np.inf)
    for ph in phases:
        v = np.linspace(0.7 * ph.V0, ph.V0, 4001)
        trial = energy(ph, v)[None, :] + pressures[:, None] * v[None, :]
        best = np.minimum(best, trial.min(axis=1))
    for p, searched in zip(pressures, best):
        stable = next(ph for ph, a, b in segments if a <= p <= b)
        # upper limit: finite volume step; lower limit: dip tolerance
        assert -5e-9 < searched - state(stable, p)[1] < 5e-7


def hull_transitions(phases, p_high):
    """Common tangents from the lower convex hull of all (V, E) points."""
    points = []
    for ph in phases:
        v = np.linspace(0.75 * ph.V0, ph.V0, 5001)
        points += list(zip(v.tolist(), energy(ph, v).tolist(), [ph.name]*v.size))
    hull = []
    for pt in sorted(points):
        while len(hull) > 1:
            o, m = hull[-2], hull[-1]
            turn = (m[0]-o[0])*(pt[1]-o[1]) - (m[1]-o[1])*(pt[0]-o[0])
            if turn > 0:
                break
            hull.pop()
        hull.append(pt)
    result = []
    for left, right in zip(hull[:-1], hull[1:]):
        if left[2] != right[2]:
            p = -(right[1] - left[1]) / (right[0] - left[0])
            if 0 < p < p_high:
                result.append((p, right[2], left[2]))
    return sorted(result)


# ---- worked example: rough, round parameters for hafnia ----
hafnia = [make_phase("P2_1/c", 0.00, 34.6, 190, 4.5),
          make_phase("Pbca", 0.04, 33.4, 220, 4.2),
          make_phase("Pca2_1", 0.08, 33.5, 215, 4.3),
          make_phase("P4_2/nmc", 0.16, 33.0, 210, 4.8),
          make_phase("Fm-3m", 0.25, 32.4, 260, 4.3),
          make_phase("Pnma", 0.36, 30.4, 250, 4.4)]
P_MAX = 40 / GPA
state.cache_clear()
segments = envelope(hafnia, 0.0, P_MAX)
solves = state.cache_info().misses

# ---- equation of state from its definition ----
V, V0, B0, Bp = sp.symbols("V V0 B0 Bp", positive=True)
strain = ((V0 / V)**sp.Rational(2, 3) - 1) / 2
E_sym = sp.Rational(9, 2) * V0 * B0 * strain**2 * (1 + (Bp - 4) * strain)
P_sym = -sp.diff(E_sym, V)
B_sym = -V * sp.diff(P_sym, V)
assert sp.simplify(B_sym.subs(V, V0) - B0) == 0
assert sp.simplify((sp.diff(B_sym, V) / sp.diff(P_sym, V)).subs(V, V0) - Bp) == 0
for ph in hafnia:
    for p in (5 / GPA, 30 / GPA):
        v, h = state(ph, p)
        f = ((ph.V0 / v)**(2/3) - 1) / 2
        dv, dp = 1e-3, 1e-4
        slope = (energy(ph, v + dv) - energy(ph, v - dv)) / (2*dv)
        assert abs(-slope - p) < 1e-7
        dv_dp = (state(ph, p + dp)[0] - state(ph, p - dp)[0]) / (2*dp)
        assert abs(-v / dv_dp / bulk_of_strain(ph, f) - 1) < 1e-5
        dh_dp = (state(ph, p + dp)[1] - state(ph, p - dp)[1]) / (2*dp)
        assert abs(dh_dp - v) < 1e-5
        direct = minimize_scalar(lambda x: energy(ph, x) + p*x, method="bounded",
                                 bounds=(0.7*ph.V0, ph.V0), options={"xatol": 1e-8})
        assert abs(direct.fun - h) < 1e-10

# ---- floor of the gap on random intervals ----
rng = np.random.default_rng(7)
for trial in range(60):
    i, j = rng.choice(len(hafnia), 2, replace=False)
    a, b = sorted(rng.uniform(0, P_MAX, 2).tolist())
    floor = gap_bounds(hafnia[i], hafnia[j], a, b)[4]
    sampled = min(gap(hafnia[i], hafnia[j], float(p)) for p in np.linspace(a, b, 25))
    assert sampled >= floor - 1e-12

# ---- hafnia envelope against common tangents and volume search ----
check_by_volume_search(hafnia, segments, P_MAX)
tangents = hull_transitions(hafnia, P_MAX)
assert len(tangents) == len(segments) - 1
for (p, before, after), old, new in zip(tangents, segments[:-1], segments[1:]):
    assert (before, after) == (old[0].name, new[0].name)
    assert abs(p - new[1]) < 1e-6
    assert state(new[0], new[1])[0] < state(old[0], new[1])[0]

# ---- random sets, half of them nearly degenerate ----
random_sets, reentrant_sets = 40, 0
for trial in range(random_sets):
    trial_phases = []
    for k in range(6):
        if trial % 2:
            v0, e0 = rng.uniform(33, 34), rng.uniform(0, 0.01)
        else:
            v0 = rng.uniform(30, 35)
            e0 = 0.07 * (35 - v0) + rng.uniform(0, 0.1)
        trial_phases.append(make_phase(str(k), float(e0), float(v0),
                            float(rng.uniform(130, 300)), float(rng.uniform(3, 6))))
    found = envelope(trial_phases, 0.0, P_MAX)
    check_by_volume_search(trial_phases, found, P_MAX)
    reentrant_sets += len(set(names(found))) < len(found)

# ---- a pair that crosses twice ----
pair = [make_phase("soft", 0.0, 34.0, 150, 4.0),
        make_phase("stiff", 0.003, 33.6, 250, 4.0)]
pair_segments = envelope(pair, 0.0, P_MAX)
assert names(pair_segments) == ["soft", "stiff", "soft"]
check_by_volume_search(pair, pair_segments, P_MAX)
p_equal = brentq(lambda p: state(pair[0], p)[0] - state(pair[1], p)[0], 0, P_MAX)
assert pair_segments[1][1] < p_equal < pair_segments[1][2]

# ---- margins of discarded phases, tested by rerunning with shifted energies ----
discarded = [ph for ph in hafnia if ph.name not in names(segments)]
margins = {}
for ph in discarded:
    margins[ph.name] = min(minimum_gap(c, ph, a, b) for c, a, b in segments)
    margin = margins[ph.name][0]
    assert ph.name not in names(envelope(shifted(hafnia, ph.name, -0.99*margin), 0.0, P_MAX))
    assert ph.name in names(envelope(shifted(hafnia, ph.name, -1.01*margin), 0.0, P_MAX))

print("Inputs: E0 eV, V0 A3 (per HfO2), B0 GPa, B0'")
for ph in hafnia:
    print(f"  {ph.name:9s} {ph.E0:.2f} {ph.V0:.1f} {ph.B0*GPA:.0f} {ph.Bp:.1f}")
print(f"1 eV/A3 = {GPA:.4f} GPa; window 0 to {P_MAX*GPA:.0f} GPa")
print("Stable intervals (GPa):")
for ph, a, b in segments:
    print(f"  {ph.name:9s} {a*GPA:.3f} to {b*GPA:.3f}")
print(f"Equation-of-state solves used: {solves}")

for old, new in zip(segments[:-1], segments[1:]):
    i, j, p = old[0], new[0], new[1]
    vi, vj = state(i, p)[0], state(j, p)[0]
    dE, dV, dK = j.E0 - i.E0, j.V0 - i.V0, j.V0/j.B0 - i.V0/i.B0
    linear = -dE / dV
    quadratic = 2*dE / (-dV + np.sqrt(dV**2 + 2*dK*dE))
    assert abs(quadratic - p) < abs(linear - p)
    small = 1e-5
    raised = j._replace(E0=j.E0 + small)
    moved = brentq(lambda q: gap(i, raised, q), p - 1e-3, p + 1e-3, xtol=1e-14)
    assert abs((moved - p) / small * (vi - vj) - 1) < 1e-3
    print(f"{i.name} -> {j.name}: V {vi:.3f} -> {vj:.3f} A3, drop {100*(1-vj/vi):.2f} %")
    print(f"  estimates: linear {linear*GPA:.2f}, quadratic {quadratic*GPA:.2f} GPa")
    print(f"  shift per +1 meV in E0 of {j.name}: {1e-3/(vi-vj)*GPA:.3f} GPa")

print("Discarded: gap at P=0, smallest gap (meV), its pressure (GPa)")
for ph in discarded:
    margin, where = margins[ph.name]
    print(f"  {ph.name:9s} {1e3*gap(segments[0][0], ph, 0.0):.1f} "
          f"{1e3*margin:.2f} {where*GPA:.3f}")

# ---- barely stable polar phase: width of its window ----
polar = next(ph for ph in hafnia if ph.name == "Pca2_1")
polar_margin = margins[polar.name][0]
narrow = envelope(shifted(hafnia, polar.name, -polar_margin - 1e-4), 0.0, P_MAX)
start, end = next((a*GPA, b*GPA) for ph, a, b in narrow if ph.name == polar.name)
inside = sum(start <= q <= end for q in range(41))
print(f"Pca2_1 lowered by margin + 0.1 meV: stable {start:.3f} to {end:.3f} GPa")
print(f"  points of a 1 GPa grid inside that window: {inside}")
print(f"Re-entrant pair: stiff phase {pair_segments[1][1]*GPA:.3f} to "
      f"{pair_segments[1][2]*GPA:.3f} GPa")
print(f"  equal volumes at {p_equal*GPA:.3f} GPa")
print(f"Random sets checked: {random_sets}, with re-entrance: {reentrant_sets}")

# ---- size of neglected effects, with rough trial values ----
polarization, breakdown = 0.5, 4.0          # C/m2, MV/cm
volume_m3 = polar.V0 * 1e-30
mev = 1e3 / const.e
per_field = polarization * volume_m3 * 1e8 * mev     # meV per MV/cm
zero_gap = 1e3 * gap(segments[0][0], polar, 0.0)
closing = 1e3 * polar_margin / per_field
print(f"Polarization {polarization*100:.0f} uC/cm2: {per_field:.2f} meV per MV/cm")
print(f"  field to close gap at P=0: {zero_gap/per_field:.2f} MV/cm")
print(f"  field to close smallest gap: {closing:.2f} MV/cm")
print(f"  rough breakdown field: {breakdown:.1f} MV/cm")
delta_chi = 10
dielectric = 0.5*const.epsilon_0*delta_chi*(closing*1e8)**2*volume_m3*mev
print(f"Induced polarization, susceptibility difference {delta_chi}: {dielectric:.2f} meV")


def vibrational_free_energy(quantum, temperature):
    kt = const.k * temperature / const.e
    return 9 * (quantum/2 + kt * np.log1p(-np.exp(-quantum/kt)))


quantum, change = 0.040, 0.02
for temperature in (300, 800):
    shift = (vibrational_free_energy(quantum*(1 + change), temperature)
             - vibrational_free_energy(quantum, temperature))
    print(f"Vibrations, {1e3*quantum:.0f} meV modes, {100*change:.0f} % change, "
          f"{temperature} K: {1e3*shift:.2f} meV")
surface_difference, grain = 0.3, 10e-9      # J/m2, m
surface = 6 * surface_difference / grain * volume_m3 * mev
print(f"Surface, {surface_difference} J/m2, {grain*1e9:.0f} nm sphere: {surface:.1f} meV")
film_stress, mismatch = 2e9, 0.01           # Pa, in-plane strain difference
film = 2 * film_stress * mismatch * volume_m3 * mev
print(f"Biaxial {film_stress/1e9:.0f} GPa, {100*mismatch:.0f} % strain: {film:.1f} meV")
for error in (-0.02, 0.02):
    changed = envelope(shifted(hafnia, "Pbca", error), 0.0, P_MAX)
    assert names(changed) == names(segments)
    values = ", ".join(f"{a*GPA:.2f}" for ph, a, b in changed[1:])
    print(f"Pbca energy {1e3*error:+.0f} meV: transitions at {values} GPa")
smallest_ratio = min(state(ph, P_MAX)[0] / ph.V0 for ph in hafnia)
print(f"Smallest V/V0 at window end: {smallest_ratio:.3f}")
print("OK")
```

Running it gives:

```
Inputs: E0 eV, V0 A3 (per HfO2), B0 GPa, B0'
  P2_1/c    0.00 34.6 190 4.5
  Pbca      0.04 33.4 220 4.2
  Pca2_1    0.08 33.5 215 4.3
  P4_2/nmc  0.16 33.0 210 4.8
  Fm-3m     0.25 32.4 260 4.3
  Pnma      0.36 30.4 250 4.4
1 eV/A3 = 160.2177 GPa; window 0 to 40 GPa
Stable intervals (GPa):
  P2_1/c    0.000 to 5.713
  Pbca      5.713 to 18.551
  Pnma      18.551 to 40.000
Equation-of-state solves used: 112
P2_1/c -> Pbca: V 33.637 -> 32.586 A3, drop 3.12 %
  estimates: linear 5.34, quadratic 5.76 GPa
  shift per +1 meV in E0 of Pbca: 0.152 GPa
Pbca -> Pnma: V 31.067 -> 28.504 A3, drop 8.25 %
  estimates: linear 17.09, quadratic 18.89 GPa
  shift per +1 meV in E0 of Pnma: 0.063 GPa
Discarded: gap at P=0, smallest gap (meV), its pressure (GPa)
  Pca2_1    80.0 43.20 5.713
  P4_2/nmc  160.0 71.40 18.551
  Fm-3m     250.0 117.98 18.551
Pca2_1 lowered by margin + 0.1 meV: stable 5.697 to 5.912 GPa
  points of a 1 GPa grid inside that window: 0
Re-entrant pair: stiff phase 1.433 to 8.555 GPa
  equal volumes at 4.895 GPa
Random sets checked: 40, with re-entrance: 2
Polarization 50 uC/cm2: 10.45 meV per MV/cm
  field to close gap at P=0: 7.65 MV/cm
  field to close smallest gap: 4.13 MV/cm
  rough breakdown field: 4.0 MV/cm
Induced polarization, susceptibility difference 10: 1.58 meV
Vibrations, 40 meV modes, 2 % change, 300 K: 5.51 meV
Vibrations, 40 meV modes, 2 % change, 800 K: 12.64 meV
Surface, 0.3 J/m2, 10 nm sphere: 37.6 meV
Biaxial 2 GPa, 1 % strain: 8.4 meV
Pbca energy -20 meV: transitions at 2.76, 19.81 GPa
Pbca energy +20 meV: transitions at 8.86, 17.31 GPa
Smallest V/V0 at window end: 0.861
OK
```
